# Reverse barriers from the alane-ethene complex and from separated products

## Question

Monomeric ethylalane can lose ethene by beta-hydride elimination,

$$
\mathrm{AlH_2C_2H_5 \rightarrow AlH_3 + C_2H_4}.
$$

The reverse reaction, in which alane adds to ethene, passes through a pi complex. In the saddle region, C$_\alpha$ is the carbon bound to aluminium, C$_\beta$ is the other carbon, and H$_m$ is the hydrogen that migrates.

The molecules are isolated, closed-shell and treated with clamped nuclei. Geometries come from density-fitted HF/3-21G(*), with an auxiliary set designed for the Coulomb term; part (e) discusses the resulting error. At these fixed geometries the energies come from HF, MP2 and CCSD(T) in the 6-31G(d) basis, with pure d functions and uncorrelated core electrons. The total energies in hartree are:

| Species | HF | MP2 | CCSD(T) |
|---|---:|---:|---:|
| Saddle | −321.618994 | −321.940291 | −321.995431 |
| Pi complex | −321.652350 | −321.963841 | −322.018428 |
| AlH$_3$ | −243.613798 | −243.666242 | −243.685528 |
| C$_2$H$_4$ | −78.031335 | −78.281254 | −78.317742 |

Use 1 hartree = 2625.5 kJ/mol.

**(a)** Explain how the saddle and the complex are located, and what evidence identifies them.

**(b)** Derive the closed-shell MP2 energy. Show why, for all three methods, the energies of the separate products may be added to give the zero of energy.

**(c)** Find the reverse barriers from the complex and from separated products. Divide the effect of correlation between the two choices of zero.

**(d)** Which barrier controls the temperature dependence of the reverse rate? What does it imply for a complex just formed by elimination?

**(e)** Judge the reliability of the barriers.

## Model answers

### (a) Locating the two structures

Near a geometry $\mathbf x$, a displacement $\mathbf s$ changes the energy by

$$
\Delta E\simeq \mathbf g^T\mathbf s+\tfrac12\mathbf s^T\mathbf H\mathbf s ,
$$

where $\mathbf g$ is the gradient and $\mathbf H$ the Hessian. In the eigenvectors of $\mathbf H$, with eigenvalues $\lambda_k$, this becomes

$$
\Delta E\simeq\sum_k\left(g_ks_k+\tfrac12\lambda_ks_k^2\right).
$$

Setting the derivative with respect to $s_k$ to zero gives $s_k=-g_k/\lambda_k$. For $\lambda_k>0$ the energy change is $-g_k^2/(2\lambda_k)<0$, a descent. For $\lambda_k<0$ the same expression is positive, an ascent. A saddle search therefore climbs along one mode and descends along the others. Step lengths are capped because the quadratic model is local.

Both structures are sought with a mirror plane containing Al, both carbons and H$_m$. The four atoms in the plane have $4\times2$ coordinates and the three mirror pairs have $3\times3$. Removing two translations and one rotation leaves $17-3=14$ internal motions that keep the plane.

At the saddle the largest gradient component on the density-fitted surface is $6.6\times10^{-5}$ hartree/bohr. The Hessian, updated during the search, has one negative eigenvalue among the 14 motions. The curvature $k$ along that mode was tested in two ways, with displacements of $\pm\delta$, $\delta=0.06$ bohr:

$$
k\simeq\frac{g(\delta)-g(-\delta)}{2\delta},\qquad
k\simeq\frac{E(\delta)+E(-\delta)-2E(0)}{\delta^2}.
$$

They give $-0.0866$ and $-0.0869$ hartree/bohr$^2$. Motions that break the mirror plane were not tested, so the structure is shown to be a first-order saddle only within the plane-keeping motions of the density-fitted surface. Part (e) gives the size of the fitting error.

The main distances in angstrom are:

| Distance | Saddle | Complex |
|---|---:|---:|
| Al–C$_\alpha$ | 2.030 | 2.417 |
| Al–C$_\beta$ | 2.218 | 2.395 |
| C–C | 1.393 | 1.331 |
| Al–H$_m$ | 1.617 | 1.551 |
| C$_\beta$–H$_m$ | 1.774 | 2.646 |

Descending from one side of the saddle leads to the complex. Its two Al–C distances are nearly equal, and its C–C bond is only 0.016 Å longer than the 1.315 Å of free ethene. On the density-fitted surface, this is side-on pi coordination. A partial descent from the other side shortens C$_\beta$–H$_m$ to 1.116 Å and lengthens Al–H$_m$ to 2.018 Å, so the C–H bond of ethylalane has formed. These descents support a downhill connection on the density-fitted surface. They take finite steps and are not exact intrinsic reaction paths.

Moving ethene rigidly by 0.15 Å towards or away from aluminium raises the energy by 6.13 or 4.13 kJ/mol. To see how well the complex is placed, fit $\Delta E=ad+bd^2$, with $d$ positive outwards:

$$
a=\frac{4.13-6.13}{2(0.15)}=-6.7\ \mathrm{kJ\,mol^{-1}\,\text{Å}^{-1}},
$$

$$
b=\frac{4.13+6.13}{2(0.15)^2}=228\ \mathrm{kJ\,mol^{-1}\,\text{Å}^{-2}}.
$$

The fitted minimum lies at $d=-a/(2b)=0.015$ Å, lower by $a^2/(4b)=0.05$ kJ/mol. Part of the asymmetry may be true anharmonicity. On either reading, the placing error along this line is negligible on the density-fitted surface. A rigid 30° turn of AlH$_3$ costs 0.86 kJ/mol, so the complex has little preference between these two orientations. Its full Hessian was not computed, and it is called a minimum only for the displacements examined.

### (b) The MP2 energy and the separated zero

Second-order perturbation theory about the Hartree-Fock determinant gives, for spin orbitals $I,J$ (occupied) and $A,B$ (virtual),

$$
E^{(2)}=\sum_{I<J}\sum_{A<B}
\frac{|\langle IJ||AB\rangle|^2}{\Delta},
\qquad
\Delta=\epsilon_I+\epsilon_J-\epsilon_A-\epsilon_B<0 .
$$

Single excitations do not contribute, because the Hartree-Fock condition makes their coupling vanish. Now use real spatial orbitals $i,j,a,b$ and the integrals

$$
(ia|jb)=\iint \phi_i(1)\phi_a(1)\,r_{12}^{-1}\,\phi_j(2)\phi_b(2)\,d1\,d2 .
$$

For electrons of opposite spin the exchange term vanishes, and the contribution is

$$
E_{\rm os}=\sum_{ijab}\frac{(ia|jb)^2}{\Delta}.
$$

For equal spins there are two spin choices. Unrestricted sums count each pair of occupied and each pair of virtual orbitals twice, so the prefactor is $2\times\frac14$:

$$
E_{\rm ss}=\frac12\sum_{ijab}
\frac{[(ia|jb)-(ib|ja)]^2}{\Delta}.
$$

Expanding the square gives two squared terms, which are equal after exchanging the labels $a$ and $b$, and a cross term. Hence

$$
E_{\rm ss}=\sum_{ijab}
\frac{(ia|jb)^2-(ia|jb)(ib|ja)}{\Delta},
$$

and the sum of both parts is

$$
E^{(2)}=\sum_{ijab}
\frac{(ia|jb)\,[2(ia|jb)-(ib|ja)]}{\Delta}.
$$

For AlH$_3$ this explicit sum gives $-0.052444$ hartree, equal to the difference between the MP2 and HF entries in the table.

Now place AlH$_3$ and C$_2$H$_4$ infinitely far apart, with orbitals localized on the fragments.

- **HF.** The closed-shell determinant is an antisymmetrized product of the fragment determinants, and the interaction between neutral fragments vanishes. The energies add.
- **MP2.** An integral $(ia|jb)$ vanishes if $i$ and $a$ lie on different fragments, since their product density is zero. If $i,a$ lie on one fragment and $j,b$ on the other, the integral is an interaction of two neutral transition densities, which also tends to zero. Only the two fragment sums remain.
- **CCSD(T).** With $T=T_A+T_B$, the operators of the two fragments commute, so $e^{-T}He^T$ separates into a sum of fragment operators. The CCSD energies add. In the (T) term, each contribution contains a connected triple amplitude. For excitations spread over both fragments this amplitude needs an integral or double amplitude linking them, and so vanishes.

A test with the fragments 60 bohr apart in the STO-3G basis gave a largest deviation from additivity of 0.0002 kJ/mol among the three methods.

### (c) The barriers

Define

$$
B_c=E_{\rm saddle}-E_{\rm complex},\qquad
B_s=E_{\rm saddle}-E_{\rm AlH_3}-E_{\rm C_2H_4},
$$

$$
D=E_{\rm AlH_3}+E_{\rm C_2H_4}-E_{\rm complex}.
$$

Adding and subtracting $E_{\rm complex}$ in $B_s$ gives

$$
B_s=B_c-D.
$$

For CCSD(T), the products together have energy $-322.003270$ hartree, so

$$
B_c=(-321.995431+322.018428)\times2625.5=60.4\ \mathrm{kJ/mol},
$$

$$
B_s=(-321.995431+322.003270)\times2625.5=20.6\ \mathrm{kJ/mol}.
$$

These are 14.4 and 4.9 kcal/mol. The same subtraction at each level gives, in kJ/mol:

| Method | $B_c$ | $B_s$ | $D$ |
|---|---:|---:|---:|
| HF | 87.6 | 68.6 | 18.9 |
| MP2 | 61.8 | 18.9 | 42.9 |
| CCSD(T) | 60.4 | 20.6 | 39.8 |

Correlation changes the two barriers by different amounts because it also changes the zero. From HF to CCSD(T),

$$
\delta B_s=\delta B_c-\delta D=-27.2-20.8=-48.0\ \mathrm{kJ/mol}.
$$

Thus 57% of the fall in $B_s$ is a lower saddle relative to the complex, and 43% is stronger binding of the complex relative to the products.

MP2 differs from CCSD(T) by $+1.5$ kJ/mol for $B_c$, $-1.7$ for $B_s$ and $+3.1$ for $D$. MP2 thus gives the higher barrier from the complex but the lower barrier from products: in $B_s=B_c-D$, its excess in $D$ outweighs its excess in $B_c$. This agreement concerns one basis and one set of geometries. The barriers themselves are less certain than their decimals suggest: in part (e), a larger basis lowers both MP2 barriers by 7 to 8 kJ/mol.

### (d) Which barrier the rate sees

Let alane A and excess ethene B form the complex C in rapid equilibrium, and let C cross the saddle with rate constant $k_2$. With $K=[C]/([A][B])$ and $A_0=[A]+[C]$,

$$
A_0=[A](1+K[B]),\qquad
r=k_2[C]=k_2A_0\frac{K[B]}{1+K[B]} .
$$

Take $k_2\propto e^{-B_c/RT}$ and $K\propto e^{D/RT}$, with temperature-independent prefactors. At fixed $A_0$ and $[B]$,

$$
\frac{d\ln k_2}{dT}=\frac{B_c}{RT^2},\qquad
\frac{d\ln K}{dT}=-\frac{D}{RT^2}.
$$

Let $\theta=K[B]/(1+K[B])$ be the complexed fraction. Since $d\ln(1+K[B])/dT=\theta\,d\ln K/dT$, the apparent activation energy is

$$
E_{\rm app}=RT^2\frac{d\ln r}{dT}
=B_c-(1-\theta)D .
$$

If little alane is complexed, $\theta\to0$ and $E_{\rm app}\to B_s$. If nearly all is complexed, $\theta\to1$ and $E_{\rm app}\to B_c$. At half occupation the CCSD(T) values give $60.4-0.5(39.8)=40.5$ kJ/mol. Lower ethene pressure at fixed temperature moves the system towards the first limit. The derivation requires the complex and the separated molecules to reach equilibrium fast compared with crossing, and collisions to thermalize the complex before it reacts.

A thermalized complex left by elimination can either return over the saddle or dissociate. If dissociation has no barrier beyond $D$, which was not tested, the energetic factor in the ratio of return to dissociation is

$$
\frac{e^{-B_c/RT}}{e^{-D/RT}}=e^{-B_s/RT}.
$$

At 550 K, $RT=4.57$ kJ/mol, and the CCSD(T) value gives $e^{-20.6/4.57}\simeq0.01$. Under this assumption the separated barrier sets the energetic factor in the competition, even though it is measured from a state the complex has not yet reached. The ratio of prefactors must still multiply this number.

### (e) Reliability

**Basis-set superposition.** When fragments meet, each can use the other's basis functions to lower its own energy. With both fragments held at their geometries in the joint structure, define

$$
\delta=\sum_F\left[E_F(\text{own basis})-E_F(\text{joint basis})\right].
$$

The counterpoise interaction energy subtracts $E_F(\text{joint basis})$ rather than $E_F(\text{own basis})$, which raises the joint structure by $\delta$ relative to free products. Therefore

$$
D'=D-\delta_c,\qquad B_s'=B_s+\delta_s,\qquad
B_c'=B_c+\delta_s-\delta_c,
$$

where $c$ and $s$ denote complex and saddle. For HF, $\delta_c=7.1$ and $\delta_s=10.5$ kJ/mol; for MP2 they are 16.6 and 29.1 kJ/mol. The corrected values in kJ/mol are:

| Method | $B_c'$ | $B_s'$ | $D'$ |
|---|---:|---:|---:|
| HF | 91.0 | 79.1 | 11.8 |
| MP2 | 74.3 | 48.0 | 26.3 |

Counterpoise shrinks the MP2 change in $B_s$ relative to HF from $-49.7$ to $-31.1$ kJ/mol. To see whether a larger basis does the same, the energies were recomputed with density-fitted HF and MP2 in the def2-TZVP basis, at the same geometries and without counterpoise. The values in kJ/mol are:

| Method | $B_c$ | $B_s$ | $D$ |
|---|---:|---:|---:|
| HF | 85.1 | 71.9 | 13.2 |
| MP2 | 54.5 | 11.1 | 43.4 |

The MP2 change in $B_s$ relative to HF now grows to $-60.8$ kJ/mol. The larger basis lowers the MP2 barriers by 7.3 and 7.8 kJ/mol, whereas counterpoise raises them. Adding these MP2 shifts to the CCSD(T) barriers gives rough estimates, at these fixed geometries only, of 53 kJ/mol for $B_c$ and 13 kJ/mol for $B_s$; CCSD(T) itself was not run in the larger basis. The smaller $B_s$ would raise the return factor of part (d) from about 0.01 to about 0.06.

Counterpoise values in a small basis are therefore not automatically better barriers. At the saddle the division into fragments is arbitrary, since H$_m$ is partly bonded to both, and a small basis also misses correlation energy that counterpoise does not restore. The shift of about 8 kJ/mol between the two basis sets is larger than the MP2–CCSD(T) difference. It measures the sensitivity to the basis but does not bound the remaining error, because def2-TZVP is not the complete-basis limit either.

**Geometries.** The auxiliary set was designed to fit the Coulomb term only, but here it also fits exchange. This introduces a noticeable error in the structures. In free alane the Al–H distance is 1.540 Å, against 1.584 Å for HF/3-21G(*) without fitting. An auxiliary set designed for both terms reproduces the unfitted distance to within 0.001 Å, so the error comes from the choice of set and not from density fitting as such. At the saddle geometry, the unfitted method has a gradient component of 0.027 hartree/bohr and two imaginary wavenumbers, $894i$ and $133i$ cm$^{-1}$. Since the gradient is not zero, these wavenumbers settle neither the order of the unfitted saddle nor whether it keeps the mirror plane. At the geometry of the complex, the unfitted method has a gradient component of 0.013 hartree/bohr and one small negative curvature, so it also remains open whether the unfitted complex is a minimum with this shape. As a partial test, the Al–H bonds were lengthened by about 2.8%, except the one to H$_m$ at the saddle. The MP2 value of $B_c$ then rises from 61.8 to 63.8 kJ/mol, and that of $B_s$ from 18.9 to 21.0 kJ/mol. Full relaxation without fitting was not carried out and could change them further, by an amount not known here. The barriers therefore serve to compare methods at the same fixed geometries, not to predict measured values.

**Reference determinant.** The $T_1$ diagnostic, the norm of the single-excitation amplitudes divided by the square root of the number of correlated electrons, is 0.0126 for the complex and 0.0181 for the saddle. Both lie below the customary guide value of 0.02, the saddle only narrowly. This supports a single-determinant reference without proving the accuracy of CCSD(T).

**Tunnelling.** On the density-fitted surface, the saddle has an imaginary wavenumber of about $903i$ cm$^{-1}$. With $u=hc\tilde\nu/(k_BT)=2.36$ at 550 K, the Wigner estimate is

$$
\kappa=1+\frac{u^2}{24}=1.23,\qquad RT\ln\kappa=1.0\ \mathrm{kJ/mol}.
$$

Since $u$ is not small, this leading correction gives only the size of the effect, which is minor beside the basis error.

**The real process.** The temperature of 550 K is a rough value for aluminium vapour deposition from alkyl precursors. There, elimination can occur on a surface, which this gas-phase model does not describe. Alanes also associate through bridges. If dimers dominate and each costs $E_d$ to split, the monomer concentration varies as the square root of the dissociation constant, which adds $E_d/2$ to the apparent activation energy. An $E_d$ of 100 kJ/mol, taken only as an example, would add 50 kJ/mol, more than the CCSD(T) value of $B_s$. Zero-point energy, entropy and geometry changes at correlated levels are also omitted, so none of these barriers is an activation enthalpy or free energy. Coordinates are in the numerical output.

## Numbers as computed

```
Geometries HF/3-21G(*), density fitted; energies 6-31G(d), frozen core
saddle: x, y, z in angstrom (H off the plane occur at +z and -z)
  Al: 0.0486, 0.0604, 0.0000
  C alpha: 2.0775, -0.0134, 0.0000
  C beta: 1.8460, 1.3605, 0.0000
  H migrating: 0.1003, 1.6768, 0.0000
  H on Al: -0.4566, -0.4488, 1.3645
  H on C alpha: 2.3994, -0.4703, 0.9165
  H on C beta: 1.9201, 1.9244, 0.9077
  Al-C alpha 2.030, Al-C beta 2.218, C-C 1.393 angstrom
  Al-H migrating 1.617, C beta-H migrating 1.774 angstrom
saddle: largest gradient 6.6e-05 hartree/bohr, imaginary wavenumber 903i cm^-1
saddle curvature: gradients -0.0866, energies -0.0869 hartree/bohr^2
pi complex: x, y, z in angstrom (H off the plane occur at +z and -z)
  Al: -0.1371, 0.3152, 0.0001
  C alpha: 2.2575, -0.0134, 0.0000
  C beta: 2.0454, 1.3008, 0.0002
  H migrating: -0.5509, 1.8095, 0.0002
  H on Al: -0.2674, -0.4579, 1.3334
  H on C alpha: 2.3717, -0.5616, 0.9144
  H on C beta: 1.9870, 1.8607, 0.9133
  Al-C alpha 2.417, Al-C beta 2.395, C-C 1.331 angstrom
  Al-H migrating 1.551, C beta-H migrating 2.646 angstrom
complex, ethene moved 0.15 angstrom in / out: rise 6.13 / 4.13 kJ/mol
complex, AlH3 turned rigidly by 30 degrees: 0.86 kJ/mol
ethylalane side after partial descent: C beta-H 1.116, Al-H 2.018 angstrom
free alane Al-H 1.540, free ethene C-C 1.315 angstrom
Total energies in hartree: HF, MP2, CCSD(T)
  saddle: -321.618994, -321.940291, -321.995431
  pi complex: -321.652350, -321.963841, -322.018428
  AlH3: -243.613798, -243.666242, -243.685528
  C2H4: -78.031335, -78.281254, -78.317742
T1 diagnostic: saddle 0.0181, complex 0.0126
HF: barrier from complex 87.6, from products 68.6, binding 18.9 kJ/mol
MP2: barrier from complex 61.8, from products 18.9, binding 42.9 kJ/mol
CCSD(T): barrier from complex 60.4, from products 20.6, binding 39.8 kJ/mol
CCSD(T) barriers: from complex 14.4, from products 4.9 kcal/mol
MP2 minus HF: barrier from complex -25.7, from products -49.7, binding 24.0 kJ/mol
CCSD(T) minus HF: barrier from complex -27.2, from products -48.0, binding 20.8 kJ/mol
MP2 minus CCSD(T): barrier from complex 1.5, from products -1.7, binding 3.1 kJ/mol
AlH3 MP2 correlation energy: explicit sum -0.052444, library -0.052444 hartree
basis superposition at complex: HF 7.1, MP2 16.6 kJ/mol
basis superposition at saddle: HF 10.5, MP2 29.1 kJ/mol
largest size-consistency error, STO-3G: 0.0002 kJ/mol
Wigner factor at 550 K 1.23, equivalent barrier lowering 1.0 kJ/mol
```
